# Mean thermal resistance of a uniform-flux disc on a half-space

## Result and setting

A heat flow \(Q\) enters a half-space of conductivity \(k\) through a disc of radius \(a\) on its surface. If the flux is uniform over the disc, the area-mean temperature rise of the disc, divided by \(Q\), is

\[
R_u=\frac{8}{3\pi^2ka}\approx\frac{0.2702}{ka}.
\]

If instead the disc is isothermal, the resistance is

\[
R_i=\frac{1}{4ka},\qquad \frac{R_u}{R_i}=\frac{32}{3\pi^2}\approx1.081 .
\]

The uniform-flux value is about 8 percent higher. The comparison holds \(Q\), \(k\) and \(a\) fixed.

The solid fills \(z>0\), the state is steady, and \(k\) is constant and isotropic. \(T\) denotes the temperature rise above the distant solid. With \(q\) the flux into the solid,

\[
\nabla^2T=0,\qquad -k\,\frac{\partial T}{\partial z}\Big|_{z=0}=\begin{cases}q,&r<a\\0,&r>a,\end{cases}
\]

and \(T\) falls as \(1/s\) at large distance \(s\), its gradient as \(1/s^2\). The solution is unique. The difference \(u\) of two solutions has no flux through \(z=0\), so \(\int|\nabla u|^2dV\) equals the integral of \(u\,\partial u/\partial n\) over a distant hemisphere. That integral vanishes as \(s^{-3}s^2\). Hence \(u\) is constant, and being zero at infinity it is zero.

## Temperature from a given flux

A point source \(Q\) on the surface gives

\[
T=\frac{Q}{2\pi ks}.
\]

This field is harmonic away from the source. Its \(z\)-derivative is proportional to \(z/s^3\) and vanishes on the rest of the surface. The flow through a hemisphere is \(k\,[Q/(2\pi ks^2)]\,2\pi s^2=Q\), as required. The equations are linear, so for any flux on the disc

\[
T(\mathbf x)=\frac{1}{2\pi k}\int_{\rm disc}\frac{q(\mathbf y)}{|\mathbf x-\mathbf y|}\,dA_y .
\]

## Profile under uniform flux

Let the field point lie in the disc at distance \(r\) from the centre. Use polar coordinates \((s,\varphi)\) about the field point, with \(\varphi\) measured from the radius through it. The area element \(s\,ds\,d\varphi\) cancels the \(1/s\) of the kernel, and the integral over \(s\) leaves the distance to the rim. The distances in two opposite directions add up to a full chord. This chord passes the centre at distance \(r|\sin\varphi|\), so its length is \(2\sqrt{a^2-r^2\sin^2\varphi}\). Therefore

\[
T(r)=\frac{q}{2\pi k}\int_0^{\pi}2\sqrt{a^2-r^2\sin^2\varphi}\;d\varphi
=\frac{2qa}{\pi k}\,E\!\left(\frac{r^2}{a^2}\right),
\]

where \(E(m)=\int_0^{\pi/2}\sqrt{1-m\sin^2\varphi}\,d\varphi\). Since \(E(0)=\pi/2\) and \(E(1)=1\),

\[
T(0)=\frac{qa}{k},\qquad T(a)=\frac{2qa}{\pi k}.
\]

The disc is hottest at its centre, because heat supplied near the rim can also spread outward under the unheated surface.

## The mean

The mean requires the double integral

\[
W(a)=\int\!\!\int\frac{dA\,dA'}{|\mathbf x-\mathbf x'|}.
\]

It can be found by letting the disc grow. From \(T(a)=(q/2\pi k)\int dA'/|\mathbf x-\mathbf x'|\) at the rim, the single integral there equals \(4a\). Add a ring of width \(da\) and area \(2\pi a\,da\). Each pair made of one ring point and one disc point occurs twice in \(W\). The interaction of the ring with itself is of order \(da^2\ln(a/da)\) and drops out of the derivative. Thus

\[
\frac{dW}{da}=2(2\pi a)(4a)=16\pi a^2,\qquad W=\frac{16\pi a^3}{3},
\]

because \(W(0)=0\). The area mean is

\[
\bar T=\frac{1}{\pi a^2}\,\frac{q}{2\pi k}\,W=\frac{8qa}{3\pi k}.
\]

Division by \(Q=\pi a^2q\) gives \(R_u=8/(3\pi^2ka)\). The centre lies above the mean by the factor \(3\pi/8\approx1.18\), and the rim is at \(3/4\) of the mean.

## The isothermal disc

Try the flux

\[
q_i(r)=\frac{Q}{2\pi a\sqrt{a^2-r^2}} .
\]

Its total is \((Q/a)\int_0^a r\,dr/\sqrt{a^2-r^2}=Q\). Use the same polar coordinates about any point of the disc. On a chord at distance \(p\) from the centre, let \(t\) be the position measured from the chord's midpoint. The distance \(r'\) of a source point from the centre obeys \(r'^2=p^2+t^2\), and the half-length \(h\) obeys \(h^2=a^2-p^2\), so \(a^2-r'^2=h^2-t^2\). Each chord contributes

\[
\int_{-h}^{h}\frac{dt}{\sqrt{h^2-t^2}}=\pi ,
\]

whatever its length. The chords through the point cover directions from 0 to \(\pi\), which gives a further factor \(\pi\):

\[
T=\frac{1}{2\pi k}\,\frac{Q}{2\pi a}\,\pi^2=\frac{Q}{4ka}.
\]

This does not depend on the field point, so the disc is isothermal and \(R_i=1/(4ka)\). The flux needed is singular at the rim, though integrable.

## Why the uniform-flux value is the larger

For fixed \(Q\), consider \(D=\int qT\,dA\) and write \(q=q_i+\delta\) with \(\int\delta\,dA=0\). The kernel is symmetric, so both cross terms equal \(\int\delta\,T_i\,dA=T_i\int\delta\,dA=0\). What remains is

\[
D=Q^2R_i+\int\delta\,T_\delta\,dA=Q^2R_i+k\int|\nabla T_\delta|^2dV\;\ge\;Q^2R_i .
\]

For uniform flux \(D=q\int T\,dA=Q\bar T=Q^2R_u\), hence \(R_u>R_i\).

The principle bounds the flux-weighted mean temperature. Fluxes proportional to \(1-r^2/a^2\) and to \(r^2/a^2\) give \(D/Q^2=0.329/(ka)\) and \(0.257/(ka)\), both above \(0.25/(ka)\).

The plain area mean is not bounded in this way. Let \(g(r)=T(r)ka/Q\) be the reduced profile for uniform flux. By symmetry of the kernel, the area-mean rise produced by any flux \(q\) is

\[
\bar T=\frac{1}{ka}\int q\,g\,dA .
\]

Heat concentrated near the rim, where \(g=2/\pi^2\approx0.203\), can bring the area mean below \(Q/(4ka)\).

## A second form, for finite dies

The uniform flux on the disc can be written \(qa\int_0^\infty J_1(\lambda a)J_0(\lambda r)\,d\lambda\). In the half-space each component decays as \(e^{-\lambda z}\), so its surface temperature is its flux divided by \(k\lambda\). In another structure let that ratio be \(F/(k\lambda)\). The disc average of \(J_0(\lambda r)\) is \(2J_1(\lambda a)/(\lambda a)\). With \(x=\lambda a\),

\[
R=\frac{2}{\pi ka}\int_0^\infty\frac{J_1(x)^2}{x^2}\,F(x)\,dx .
\]

For the half-space \(F=1\), and agreement with \(R_u\) requires the integral to be \(4/(3\pi)\).

For a wide die of thickness \(t\), let the ratio of temperature to flux at its lower face be \(y/(k\lambda)\). Inside the die a component with top flux \(f\) and top temperature \(A\) is \(A\cosh\lambda z-(f/k\lambda)\sinh\lambda z\). Its downward flux is \(f\cosh\lambda z-k\lambda A\sinh\lambda z\). Imposing the ratio at \(z=t\) gives

\[
A(\cosh\lambda t+y\sinh\lambda t)=\frac{f}{k\lambda}(\sinh\lambda t+y\cosh\lambda t),
\]
\[
F=\frac{\tanh(xt/a)+y}{1+y\tanh(xt/a)} .
\]

An ideal cold base has \(y=0\), and then \(F-1=-2/(e^{2xt/a}+1)\). For \(a\ll t\) this is appreciable only at small \(x\), where \(J_1^2/x^2\approx1/4\). The integral gives

\[
R\approx R_u-\frac{\ln2}{2\pi kt}.
\]

The half-space formula therefore needs \(a\ll t\) when the base is cold.

## Example: a small silicon carbide diode

Take a round 4H-SiC Schottky test diode in forward conduction, with rough typical material values: \(a=50\) µm and \(k=3.2\) W/(cm K). It carries 0.2 A with 1 V across the junction and 1 V across the drift layer, so \(Q=0.2\times2=0.4\) W. The flux is

\[
q=\frac{0.4\ \text{W}}{\pi(0.005\ \text{cm})^2}=5.1\ \text{kW/cm}^2 .
\]

With \(ka=3.2\times0.005=0.016\) W/K,

\[
R_u=\frac{0.2702}{0.016}=16.9\ \text{K/W},\qquad R_i=\frac{0.25}{0.016}=15.6\ \text{K/W}.
\]

The mean rises are 6.75 K and 6.25 K. Under uniform flux the centre rises by 7.96 K and the rim by 5.07 K. The choice between peak and mean temperature thus matters more here than the choice between the two boundary conditions.

A finite-volume solution of the heat equation gives 0.2705 and 0.2506 for the two reduced resistances. Refining the mesh changed the first by \(-0.13\) percent.

## What the ideal model leaves out

Each change below is relative to \(R_u\), or to the mean rise of 6.75 K, with the other effects switched off.

**Mount.** For a 350 µm die on an ideal cold base, \(R\) falls by 5.8 percent. Now put 50 µm of solder, with \(k=50\) W/(m K), between the die and a thick copper block with \(k_{\rm Cu}=390\) W/(m K). The solder has resistance \(r''=10^{-6}\) m²K/W per unit area, and the two ratios at the lower face add:

\[
y=x\,\frac{kr''}{a}+\frac{k}{k_{\rm Cu}}=6.4\,x+0.82 .
\]

The result is a rise of 0.8 percent. To see why it is small, write \(\tau=\tanh(xt/a)\), so that

\[
F-1=\frac{(y-1)(1-\tau)}{1+y\tau}.
\]

The factor \(1-\tau=2/(e^{2xt/a}+1)\) confines the change to \(x\) below a few tenths, because \(t/a=7\). In that range \(F-1\) starts at \(-0.18\) for \(x=0\), passes zero near \(x=0.03\), where \(y=1\), and rises only to about 0.1 before it decays. The negative part, due to the copper, covers a very narrow range of \(x\), so the positive part, due to the solder, outweighs it. A thicker solder layer would raise \(R\) further.

**Temperature of use.** With \(k\propto T_{\rm abs}^{-1.3}\), a base at 425 K instead of 300 K raises \(R\) by \((425/300)^{1.3}-1=57\) percent, to 26.6 K/W. This is the largest correction in the list.

**Self-heating of \(k\).** Define \(\theta\) by \(k_0\,d\theta=k(T)\,dT\), with \(k_0\) the value at the base temperature \(T_0=300\) K. Then \(k\nabla T=k_0\nabla\theta\), and \(\theta\) obeys the constant-\(k\) problem. To leading order \(T=\theta+1.3\,\theta^2/(2T_0)\), a relative increase of about \(1.3\times6.75/600\), or 1.5 percent.

**Depth of the heat.** By reciprocity, a flux component released at depth \(z'\) heats the surface \(e^{-\lambda z'}\) times as much as one released at the surface. Averaging over a drift layer of thickness \(d\) gives \(F=(1-e^{-xd/a})/(xd/a)\). Half of the heat arises in the drift layer. For \(d=5\) µm the mean surface rise falls by 2.7 percent.

**Anisotropy.** Let the crystal axis be normal to the surface. The stretch \(z'=z\sqrt{k_r/k_z}\) restores Laplace's equation and turns \(k_z\partial_z\) into \(\sqrt{k_rk_z}\,\partial_{z'}\), so \(k\) is replaced by \(\sqrt{k_rk_z}\). Rough values of 3.5 and 2.9 W/(cm K) give 3.19 W/(cm K), a change in \(R\) of 0.4 percent.

**Substrate Joule heat.** The spreading current obeys the same equations as the heat. For resistivity \(\rho=0.02\) Ω cm and a substrate treated as a half-space, the potential under the disc is \((I\rho/a)\,g\). The Joule power is \((I^2\rho/a)\,\bar g=43\) mW, in addition to the 0.4 W. Its effect on the mean disc temperature follows from reciprocity, with \(g\) extended into the solid and lengths in units of \(a\):

\[
\Delta\bar T=\frac{I^2\rho/a}{ka}\int g\,|\nabla g|^2dV=\frac{I^2\rho/a}{ka}\;\frac{\overline{g^2}}{2}.
\]

The last step uses \(\nabla\!\cdot(g^2\nabla g)=2g|\nabla g|^2\) and the unit inflow of \(g\), spread evenly over the disc. The addition is 5.5 percent, about half of the power ratio 43/400, because much of this heat is released away from the disc. With a metal back contact at 350 µm instead of a half-space the power is about 41 mW, and the addition stays near 5.5 percent, or, on a cold base, 5.2 percent of the lower mean rise found there.

**Uniformity of the flux.** The same potential opposes current at the centre. Let primes denote deviations from the disc mean, \(\phi\) the substrate potential and \(\sigma\) the rise of the diode's voltage per kelvin at fixed current. To first order, with the current in the drift layer taken as vertical, the current density \(J\) changes by \(\delta J/J=-(\phi'+\sigma T')/V_d\), where \(V_d=1\) V is the drift drop. The local heat is \(J\) times the local diode voltage, which adds \(-\phi'/(2\ \text{V})\). Here \(I\rho/a=0.8\) V. Rough temperature coefficients of the mobility and the junction voltage give \(\sigma=6.5\) mV/K, and \(Q/(ka)=25\) K. The relative flux is then \(1-c\,(g-\bar g)\) with

\[
c=0.8\left(1+\tfrac12\right)+0.0065\times25=1.36 .
\]

With \(\phi'\) and \(T'\) taken from the undisturbed uniform flux, the flux at the centre is 6.6 percent below the mean. The redistribution itself flattens \(\phi\) and \(T\) slightly, which reduces this deficit to about 6 percent. By reciprocity the mean temperature changes by \(-c\,(\overline{g^2}-\bar g^2)/\bar g\), which is \(-0.5\) percent. This estimate leaves out the sideways spreading of current in the drift layer at the rim. For a uniform 5 µm layer that extends beyond the contact and has equipotential faces, a numerical solution gives about 9 percent more current than vertical flow at the same voltage. By itself this spreading puts the flux at the centre 8 percent below the mean over the disc, and at fixed \(Q\) it lowers the mean rise by about 2 percent. A 4 µm aluminium pad with \(k=200\) W/(m K) also carries heat from centre to rim and lowers the mean by 1.5 percent in the finite-volume solution, where it is treated as a thin sheet in perfect contact. The finite thickness of the pad and a thermal boundary resistance between metal and SiC both make the drop smaller.

## Reading the result for real devices

The example describes a small test structure. Its current density, about 2.5 kA/cm², is well above the rated continuous value of ordinary SiC power diodes, which is roughly some hundreds of A/cm². Power dies are also millimetres wide and a few hundred micrometres thick, so \(a\ll t\) fails and the mount has to be treated explicitly. For the small diode, the hot base changes the resistance by far more than the 8 percent that separates the two boundary conditions, while the other corrections listed are each smaller than 8 percent. The list also leaves out Peltier heat. In forward conduction the electrons release it at the Schottky contact, and most of it is absorbed only at the distant back contact. For a substrate Peltier coefficient of roughly 0.08 to 0.15 V it adds some 4 to 8 percent to the mean rise, comparable to the gap between the two boundary conditions. The package beyond the copper block is not included. The remaining values are in the numerical output.

## Table of computed values

```
REDUCED RESULTS, in 1/(k a)
uniform flux, mean, formula: 0.27019
uniform flux, mean, quadrature: 0.27019
uniform flux, mean, finite volume: 0.27047
shift from coarser mesh: -0.13 %
isothermal disc, formula: 0.25
isothermal disc, finite volume: 0.2506
uniform flux, centre: 0.3183
uniform flux, half radius: 0.2974
uniform flux, rim: 0.2026
excess of uniform over isothermal: 8.076 %
dissipation, flux ~ 1-r^2: 0.3294
dissipation, flux ~ r^2: 0.2573
EXAMPLE, rough 4H-SiC diode
radius: 50 um
conductivity: 3.2 W/(cm K)
current: 0.2 A
junction voltage: 1 V
drift voltage: 1 V
drift voltage from doping and mobility: 0.993 V
power: 0.4 W
heat flux: 5.093 kW/cm2
R uniform flux, mean: 16.89 K/W
R isothermal: 15.62 K/W
mean rise: 6.75 K
isothermal rise: 6.25 K
centre rise: 7.96 K
rim rise: 5.07 K
NEGLECTED EFFECTS, change of mean resistance
die thickness: 350 um
die on ideal cold base: -5.81 %
die on 50 um solder and copper: 0.821 %
R with solder and copper: 17.03 K/W
drift heat over 5 um depth: -2.68 %
base at 425 K instead of 300 K: 57.3 %
R with base at 425 K: 26.56 K/W
self-heating of k, base 300 K: 1.5 %
anisotropy 3.5 and 2.9 W/(cm K): 0.44 %
flux deficit at centre by crowding: 6.6 %
crowding: -0.5 %
substrate Joule power: 43.2 mW
substrate Joule heat: 5.5 %
4 um aluminium pad: -1.5 %
same, coarser mesh: -1.5 %
surface cooling number h a/k: 1.6e-06
phonon free path / radius: 0.01
```
